# Axial stiffness loss of cross-ply laminates with transverse cracks: a program that tests the result

```python
"""Axial modulus of a cross-ply laminate with a cracked central 90-degree ply.

Result under test (shear lag):
    E(s) = E0 / (1 + a*tanh(k*s)/(k*s)),   a = d*E2/(b*E1)
    E0 = (b*E1 + d*E2)/(b + d),   k^2 = K*(1/(d*E2) + 1/(b*E1))
    1/K = d/(3*G2) + b/(3*G1),    limit s -> 0:  b*E1/(b + d)
b: thickness of each outer 0-degree ply; d: half thickness of the 90-degree ply
s: half the crack spacing; E1, E2: axial moduli of the 0- and 90-degree plies
G1, G2: x-z shear moduli of the two plies; K: interface shear stiffness
Internal units: mm and GPa. x is the load axis, z the thickness axis.
Numerical roads: a discretised two-bar model with free crack ends and
integration through the thickness, which both share the shear-lag assumptions,
and plane finite elements with a real crack, which do not.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough, rounded values typical of E-glass/epoxy
b, d = 0.25, 0.50
E1, E2, G1 = 40.0, 10.0, 4.0
nu12, nu23 = 0.30, 0.40
G2 = E2 / (2 * (1 + nu23))          # isotropy in the plane across the fibres
alpha1, alpha2, delta_T = 7e-6, 30e-6, -100.0
load = 0.050                        # applied mean stress, GPa
s_example = 1.0

# Derived formulas
E0 = (b * E1 + d * E2) / (b + d)
E_discount = b * E1 / (b + d)
a = d * E2 / (b * E1)
K = 1 / (d / (3 * G2) + b / (3 * G1))
k = np.sqrt(K * (1 / (d * E2) + 1 / (b * E1)))


def shear_lag_modulus(s):
    return E0 / (1 + a * np.tanh(k * s) / (k * s))


def two_bar_model(cracks, stress, misfit=0.0, n=401):
    """Two elastic bars joined by shear springs; the 90-degree bar is cut at
    every crack. Returns mean strain, end slip, mid stress of first segment."""
    segments = len(cracks) - 1
    n1 = segments * n + 1
    size = n1 + segments * (n + 1)
    rows, cols, vals = [], [], []
    force = np.zeros(size)
    stretch = np.array([[1.0, -1.0], [-1.0, 1.0]])
    overlap = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    for m in range(segments):
        h = (cracks[m + 1] - cracks[m]) / n
        spring = K * h * overlap
        ke = np.block([[b * E1 / h * stretch + spring, -spring],
                       [-spring, d * E2 / h * stretch + spring]])
        for i in range(n):
            p, q = m * n + i, n1 + m * (n + 1) + i
            dofs = np.array([p, p + 1, q, q + 1])
            rows.append(np.repeat(dofs, 4))
            cols.append(np.tile(dofs, 4))
            vals.append(ke.ravel())
            force[q] -= d * E2 * misfit
            force[q + 1] += d * E2 * misfit
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsc()
    force[n1 - 1] += stress * (b + d)
    u = np.zeros(size)
    u[1:] = spsolve(matrix[1:, 1:], force[1:])
    h_first = (cracks[1] - cracks[0]) / n
    mid = n1 + n // 2
    mid_stress = E2 * ((u[mid + 1] - u[mid]) / h_first - misfit)
    strain = (u[n1 - 1] - u[0]) / (cracks[-1] - cracks[0])
    return strain, u[n1 - 1] - u[-1], mid_stress


def square_element(D):
    """Stiffness of a bilinear square element (independent of its size)."""
    ke = np.zeros((8, 8))
    points = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for p in points:
        for q in points:
            dx = np.array([-(1 - q), 1 - q, q, -q])
            dz = np.array([-(1 - p), -p, p, 1 - p])
            B = np.zeros((3, 8))
            B[0, 0::2], B[1, 1::2] = dx, dz
            B[2, 0::2], B[2, 1::2] = dz, dx
            ke += B.T @ D @ B / 4
    return ke


def ply_matrix(Ex, Ez, nu_xz, G):
    D = np.zeros((3, 3))
    D[:2, :2] = np.linalg.inv([[1 / Ex, -nu_xz / Ex], [-nu_xz / Ex, 1 / Ez]])
    D[2, 2] = G
    return D


def plane_modulus(s, h, cracked=True, rigid_normal=False):
    """Finite elements on a quarter cell, zero stress across the width.
    rigid_normal suppresses all displacement through the thickness."""
    nx, n90, n0 = round(s / h), round(d / h), round(b / h)
    nz = n90 + n0
    f = 0.0 if rigid_normal else 1.0
    ke90 = square_element(ply_matrix(E2, E2, f * nu23, G2))
    ke0 = square_element(ply_matrix(E1, E2, f * nu12, G1))
    i, j = [v.ravel() for v in np.meshgrid(np.arange(nx), np.arange(nz),
                                           indexing="ij")]
    first = i * (nz + 1) + j
    nodes = np.stack([first, first + nz + 1, first + nz + 2, first + 1], axis=1)
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 8)
    vals = np.where((j < n90)[:, None, None], ke90, ke0)
    size = 2 * (nx + 1) * (nz + 1)
    matrix = coo_matrix((vals.ravel(), (np.repeat(dofs, 8, axis=1).ravel(),
                                        np.tile(dofs, (1, 8)).ravel())),
                        shape=(size, size)).tocsc()
    node = np.arange((nx + 1) * (nz + 1)).reshape(nx + 1, nz + 1)
    u = np.zeros(size)
    fixed = np.zeros(size, dtype=bool)
    fixed[2 * node[0, :]] = True
    fixed[2 * node[:, 0] + 1] = True
    pulled = 2 * node[nx, (n90 if cracked else 0):]
    fixed[pulled] = True
    u[pulled] = 1.0
    if rigid_normal:
        fixed[1::2] = True
    free = np.where(~fixed)[0]
    rhs = -(matrix @ u)[free]
    u[free] = spsolve(matrix[free][:, free], rhs, permc_spec="MMD_AT_PLUS_A")
    return (u @ (matrix @ u)) * s / (b + d)


def plane_extrapolated(s, h, **options):
    """Remove the leading crack-tip error, close to linear in element size."""
    coarse = plane_modulus(s, h, **options)
    fine = plane_modulus(s, h / 2, **options)
    result = 2 * fine - coarse
    assert abs(result / fine - 1) < 0.01
    return result


# Interface stiffness: integrate equilibrium and shear strain through z
cells = 2000
z90, z0 = np.linspace(0, d, cells + 1), np.linspace(d, d + b, cells + 1)


def running_integral(y, x):
    return np.concatenate([[0], np.cumsum((y[1:] + y[:-1]) / 2 * np.diff(x))])


shear90 = running_integral(np.full(cells + 1, 1 / d), z90)
shear0 = shear90[-1] + running_integral(np.full(cells + 1, -1 / b), z0)
assert abs(shear0[-1]) < 1e-10      # free outer surface
u90 = running_integral(shear90 / G2, z90)
u0 = u90[-1] + running_integral(shear0 / G1, z0)
mean_slip = running_integral(u0, z0)[-1] / b - running_integral(u90, z90)[-1] / d
assert abs(mean_slip * K - 1) < 1e-5

# Closed forms against the two-bar model
for s in (0.05, 0.25, 0.5, 1.0, 2.0, 5.0):
    strain, slip, mid_stress = two_bar_model([0, 2 * s], load)
    assert abs(load / strain / shear_lag_modulus(s) - 1) < 1e-4
sigma_far = E2 * load / E0
sigma_mid = sigma_far * (1 - 1 / np.cosh(k * s_example))
tau_crack = d * sigma_far * k * np.tanh(k * s_example)
strain_example, slip, mid_stress = two_bar_model([0, 2 * s_example], load)
assert abs(mid_stress / sigma_mid - 1) < 1e-3
assert abs(K * slip / tau_crack - 1) < 1e-3

# Dense and sparse limits, measured on the two-bar model
s_dense, s_sparse = 0.05, 5.0
E_dense = load / two_bar_model([0, 2 * s_dense], load)[0]
dense_rise = a / (1 + a) * (k * s_dense) ** 2 / 3
assert abs((E_dense / E_discount - 1) / dense_rise - 1) < 0.01
E_sparse = load / two_bar_model([0, 2 * s_sparse], load)[0]
assert abs((E0 / E_sparse - 1) / (a / (k * s_sparse)) - 1) < 1e-3

# Unequal spacing with the same mean spacing
halves = np.array([0.5, 1.5])
E_uneven = E0 / (1 + a * np.tanh(k * halves).sum() / (k * halves.sum()))
E_uneven_bar = load / two_bar_model([0, 1.0, 4.0], load)[0]
assert abs(E_uneven_bar / E_uneven - 1) < 1e-4
assert E_uneven_bar > load / strain_example

# Thermal misfit along x: residual stress, strain released by cracking, closure
# (misfit and Poisson coupling across the width are left out)
misfit = (alpha2 - alpha1) * delta_T
sigma_thermal = -misfit * E2 * b * E1 / (b * E1 + d * E2)
released = (d / (b * E1)) * sigma_thermal * np.tanh(k * s_example) / (k * s_example)
strain_uncracked = d * E2 * misfit / (b * E1 + d * E2)
strain_cool = two_bar_model([0, 2 * s_example], 0.0, misfit)[0]
assert abs((strain_cool - strain_uncracked) / released - 1) < 1e-3
far_stress = two_bar_model([0, 20.0], 0.0, misfit)[2]
assert abs(far_stress / sigma_thermal - 1) < 1e-3
closure = -sigma_thermal * E0 / E2
slip_closed = two_bar_model([0, 2 * s_example], closure, misfit)[1]
slip_cool = two_bar_model([0, 2 * s_example], 0.0, misfit)[1]
assert abs(slip_closed) < 1e-6 * abs(slip_cool)

# Plane elasticity with a real crack
assert abs(plane_modulus(1.0, 0.025, cracked=False) / E0 - 1) < 1e-8
plane = {s: plane_extrapolated(s, h)
         for s, h in ((2.0, 0.025), (1.0, 0.0125), (0.5, 0.0125))}
for s, value in plane.items():
    assert abs(shear_lag_modulus(s) / value - 1) < 0.10
E_rigid = plane_extrapolated(1.0, 0.0125, rigid_normal=True)
assert E_rigid > shear_lag_modulus(1.0)
plane_010 = plane_extrapolated(0.10, 0.005)
plane_005 = plane_extrapolated(0.05, 0.0025)
excess_ratio = (plane_010 - E_discount) / (plane_005 - E_discount)
lag_ratio = ((shear_lag_modulus(0.10) - E_discount)
             / (shear_lag_modulus(0.05) - E_discount))
plane_limit = 2 * plane_005 - plane_010
assert 1.7 < excess_ratio < 2.3 and lag_ratio > 3.8
assert abs(plane_limit / E_discount - 1) < 0.005

# Width-wise Poisson coupling from laminate theory
reduction = 1 - nu12 ** 2 * E2 / E1
Q11, Q22, Q12 = E1 / reduction, E2 / reduction, nu12 * E2 / reduction


def plate_modulus(A11, A12, A22):
    return (A11 - A12 ** 2 / A22) / (b + d)


E0_plate = plate_modulus(b * Q11 + d * Q22, (b + d) * Q12, b * Q22 + d * Q11)
E_discount_plate = plate_modulus(b * Q11, b * Q12, b * Q22 + d * E1)
assert abs(E0_plate / E0 - 1) < 0.05
assert abs(E_discount_plate / E_discount - 1) < 0.05

E_example = shear_lag_modulus(s_example)
print(f"0-degree ply thickness b = {b:.2f} mm, 90-degree half thickness d = {d:.2f} mm")
print(f"E1 = {E1:.1f} GPa, E2 = {E2:.1f} GPa")
print(f"G1 = {G1:.2f} GPa, G2 = {G2:.3f} GPa, nu12 = {nu12:.2f}, nu23 = {nu23:.2f}")
print(f"applied stress = {load*1e3:.1f} MPa, crack spacing 2s = {2*s_example:.1f} mm")
print(f"uncracked modulus E0 = {E0:.3f} GPa")
print(f"ply-discount modulus = {E_discount:.3f} GPa")
print(f"stiffness ratio a = {a:.3f}")
print(f"interface stiffness K = {K:.3f} GPa/mm")
print(f"k = {k:.4f} 1/mm, transfer length 1/k = {1/k:.4f} mm")
print(f"k*s = {k*s_example:.4f}, tanh(ks)/(ks) = {np.tanh(k*s_example)/(k*s_example):.4f}")
print(f"far 90-degree ply stress = {sigma_far*1e3:.2f} MPa")
print(f"thickness-mean 90-degree ply stress midway between cracks = {sigma_mid*1e3:.2f} MPa")
print(f"shear-lag interface shear at crack plane (unbounded in plane elasticity) = {tau_crack*1e3:.2f} MPa")
print(f"cracked modulus E = {E_example:.3f} GPa, loss = {100*(1-E_example/E0):.2f} %")
print(f"two-bar numerical modulus = {load/strain_example:.3f} GPa")
print(f"mean strain under load = {100*load/E_example:.4f} %")
print("table: spacing 2s (mm), shear-lag E (GPa), E/E0")
for s in (5.0, 2.0, 1.0, 0.5, 0.25, 0.05):
    E_s = shear_lag_modulus(s)
    print(f"  2s = {2*s:5.2f} mm   E = {E_s:.3f} GPa   E/E0 = {E_s/E0:.4f}")
print("plane finite elements against shear lag")
for s, value in plane.items():
    error = 100 * (shear_lag_modulus(s) / value - 1)
    print(f"  2s = {2*s:.1f} mm   E_plane = {value:.2f} GPa   shear-lag error = {error:+.1f} %")
print(f"plane E, rigid through thickness, 2s = 2 mm: {E_rigid:.2f} GPa")
print(f"plane E at 2s = 0.2 mm: {plane_010:.3f} GPa, at 0.1 mm: {plane_005:.3f} GPa")
print(f"plane E extrapolated to zero spacing = {plane_limit:.3f} GPa")
print(f"excess-stiffness ratio, 0.2 to 0.1 mm: plane {excess_ratio:.2f}, shear lag {lag_ratio:.2f}")
print(f"laminate theory: uncracked {E0_plate:.3f} GPa, discount {E_discount_plate:.3f} GPa")
print(f"alternating spacings 1 and 3 mm: E = {E_uneven:.3f} GPa")
print(f"expansion coefficients: {alpha1*1e6:.0f} and {alpha2*1e6:.0f} 1e-6/K")
print(f"temperature change = {delta_T:.0f} K")
print(f"thermal stress in 90-degree ply = {sigma_thermal*1e3:.2f} MPa")
print(f"thermal strain released by cracking = {100*released:.4f} %")
print(f"applied stress at crack closure = {closure*1e3:.2f} MPa")
print("all assertions hold")
```

Output:

```
0-degree ply thickness b = 0.25 mm, 90-degree half thickness d = 0.50 mm
E1 = 40.0 GPa, E2 = 10.0 GPa
G1 = 4.00 GPa, G2 = 3.571 GPa, nu12 = 0.30, nu23 = 0.40
applied stress = 50.0 MPa, crack spacing 2s = 2.0 mm
uncracked modulus E0 = 20.000 GPa
ply-discount modulus = 13.333 GPa
stiffness ratio a = 0.500
interface stiffness K = 14.815 GPa/mm
k = 2.1082 1/mm, transfer length 1/k = 0.4743 mm
k*s = 2.1082, tanh(ks)/(ks) = 0.4606
far 90-degree ply stress = 25.00 MPa
thickness-mean 90-degree ply stress midway between cracks = 19.02 MPa
shear-lag interface shear at crack plane (unbounded in plane elasticity) = 25.59 MPa
cracked modulus E = 16.257 GPa, loss = 18.72 %
two-bar numerical modulus = 16.257 GPa
mean strain under load = 0.3076 %
table: spacing 2s (mm), shear-lag E (GPa), E/E0
  2s = 10.00 mm   E = 19.094 GPa   E/E0 = 0.9547
  2s =  4.00 mm   E = 17.881 GPa   E/E0 = 0.8940
  2s =  2.00 mm   E = 16.257 GPa   E/E0 = 0.8128
  2s =  1.00 mm   E = 14.582 GPa   E/E0 = 0.7291
  2s =  0.50 mm   E = 13.714 GPa   E/E0 = 0.6857
  2s =  0.10 mm   E = 13.350 GPa   E/E0 = 0.6675
plane finite elements against shear lag
  2s = 4.0 mm   E_plane = 17.83 GPa   shear-lag error = +0.3 %
  2s = 2.0 mm   E_plane = 16.14 GPa   shear-lag error = +0.7 %
  2s = 1.0 mm   E_plane = 14.64 GPa   shear-lag error = -0.4 %
plane E, rigid through thickness, 2s = 2 mm: 16.76 GPa
plane E at 2s = 0.2 mm: 13.595 GPa, at 0.1 mm: 13.464 GPa
plane E extrapolated to zero spacing = 13.333 GPa
excess-stiffness ratio, 0.2 to 0.1 mm: plane 2.00, shear lag 3.96
laminate theory: uncracked 20.153 GPa, discount 13.605 GPa
alternating spacings 1 and 3 mm: E = 16.514 GPa
expansion coefficients: 7 and 30 1e-6/K
temperature change = -100 K
thermal stress in 90-degree ply = 15.33 MPa
thermal strain released by cracking = 0.0353 %
applied stress at crack closure = -30.67 MPa
all assertions hold
```
